# Methfessel--Paxton smearing: unphysical occupations and negative smeared density of states: a numerical check

```python
# First-order Methfessel-Paxton smearing, d(x) = (3/2 - x^2) exp(-x^2)/sqrt(pi),
# x = (eps - mu)/sigma. Occupation f(x) = int_x^inf d, entropy s(x) = int_x^inf t d(t) dt.
# Tested: f = erfc(x)/2 - x exp(-x^2)/(2 sqrt(pi)) has global extrema -0.0355, 1.0355
# at x = +-sqrt(3/2); the smeared DOS g_sigma = dN/dmu is negative farther than
# sqrt(3/2) sigma from the spectrum; half filling of a gapped chain then has three mu.
# Chain: on-site +-delta, hopping t, one spin, per cell, Hartree atomic units.
import numpy as np
import sympy as sp
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar
from scipy.special import erfc
from scipy.constants import physical_constants

EV = physical_constants['Hartree energy in eV'][0]
RP = np.sqrt(np.pi)
kernel = lambda x: (1.5 - x**2)*np.exp(-x**2)/RP
gauss = lambda x: np.exp(-x**2)/RP
occ = lambda x: 0.5*erfc(x) - x*np.exp(-x**2)/(2*RP)
ent = lambda x: (1 - 2*x**2)*np.exp(-x**2)/(4*RP)
occ_quad = lambda x: quad(kernel, x, 12, epsabs=1e-14, epsrel=1e-13)[0]
ent_quad = lambda x: quad(lambda u: u*kernel(u), x, 12, epsabs=1e-13)[0]
def show(label, value, unit='', digits=6):
    print(f'{label} = {value:.{digits}f} {unit}'.rstrip())
def crossings(fun, lim, n=2000):
    grid = np.linspace(-lim, lim, n)   # even n: zero is not a grid point
    val = np.array([fun(u) for u in grid])
    return [brentq(fun, grid[i], grid[i+1], xtol=1e-14)
            for i in range(n-1) if val[i]*val[i+1] < 0]

# symbolic identities
x = sp.symbols('x', real=True)
d0 = sp.exp(-x**2)/sp.sqrt(sp.pi)
d = (sp.Rational(3, 2) - x**2)*d0
herm = sum((-1)**n*sp.hermite(2*n, x)*d0/(sp.factorial(n)*4**n) for n in range(2))
assert sp.simplify(herm - d) == 0
assert sp.simplify(d0 - sp.diff(d0, x, 2)/4 - d) == 0
assert sp.simplify(sp.diff(sp.erfc(x)/2 - x*d0/2, x) + d) == 0
assert sp.simplify(sp.diff(d, x) + 2*x*(sp.Rational(5, 2) - x**2)*d0) == 0
assert sp.simplify(sp.diff((1 - 2*x**2)*d0/4, x) + x*d) == 0
mom = [sp.simplify(sp.integrate(x**n*d, (x, -sp.oo, sp.oo))) for n in (0, 2, 4)]
assert mom == [1, 0, -sp.Rational(3, 4)]
print('moments M0, M2, M4 =', mom)

# occupation and entropy: quadrature against closed forms
for u in np.linspace(-4, 4, 33):
    assert abs(occ_quad(u) - occ(u)) < 1e-11
    assert abs(ent_quad(u) - ent(u)) < 1e-11
    assert abs(occ_quad(u) + occ_quad(-u) - 1) < 1e-11
x0 = np.sqrt(1.5)
half_erfc, shift = 0.5*erfc(x0), np.sqrt(3/(8*np.pi))*np.exp(-1.5)
f_min = half_erfc - shift
opt = {'xatol': 1e-10}
lo = minimize_scalar(occ_quad, bounds=(0, 4), method='bounded', options=opt)
hi = minimize_scalar(lambda u: -occ_quad(u), bounds=(-4, 0), method='bounded', options=opt)
assert abs(lo.x - x0) < 1e-5 and abs(hi.x + x0) < 1e-5
assert abs(lo.fun - f_min) < 1e-10 and abs(-hi.fun - (1 - f_min)) < 1e-10
fine = np.linspace(-8, 8, 160001)
assert occ(fine).min() > f_min - 1e-13 and occ(fine).max() < 1 - f_min + 1e-13
neg_weight = 0.5*(1 - quad(lambda u: abs(kernel(u)), -10, 10, points=[-x0, x0])[0])
assert abs(neg_weight - 2*f_min) < 1e-9
d_min = -np.exp(-2.5)/RP
assert abs(kernel(fine).min() - d_min) < 1e-8
assert abs(abs(fine[kernel(fine).argmin()]) - np.sqrt(2.5)) < 2e-4
zeros_f = crossings(occ, 5)
assert len(zeros_f) == 1
assert abs(brentq(ent_quad, 0, 1.5) - 1/np.sqrt(2)) < 1e-9
show('x0 = sqrt(3/2)', x0); show('erfc(x0)/2', half_erfc)
show('sqrt(3/8pi) exp(-3/2)', shift); show('f_min', f_min); show('f_max', 1 - f_min)
show('negative weight of d', neg_weight); show('zero of f, x_z', zeros_f[0])
show('sqrt(5/2)', np.sqrt(2.5)); show('d_min', d_min)
show('s(0)', ent(0.0)); show('s(x0)', ent(x0)); show('zero of s', 1/np.sqrt(2))

# flat band of unit height on [-W, 0], energies in units of sigma
W = 20.0
flat = lambda e: quad(lambda u: kernel(u - e), -W, 0, epsabs=1e-13, limit=200)[0]
for e in (-21.5, -19.0, -1.0, 0.3, 1.0, 2.5):
    assert abs(flat(e) - (occ(e) - occ(e + W))) < 1e-10
fb = minimize_scalar(flat, bounds=(0, 4), method='bounded', options=opt)
assert abs(fb.x - x0) < 1e-4 and abs(fb.fun - f_min) < 1e-9
print(f'flat band W = {W:.0f} sigma: min g/g0 = {fb.fun:.6f} at E/sigma = {fb.x:.4f}')

# two levels at +-a sigma: roots of N = 1 on both sides of the threshold a = x0
for a, expected in ((1.0, 1), (1.2, 1), (1.25, 3), (2.0, 3)):
    r = crossings(lambda m: occ(-a - m) + occ(a - m) - 1, 8)
    assert len(r) == expected
    print(f'two levels a = {a}: 2d(a) = {2*kernel(a):.5f}, roots = {len(r)}, largest m = {abs(r[-1]):.4f}')

# chain
t, delta, sigma = 0.1, 0.02, 0.01
emax = np.sqrt(delta**2 + 4*t**2)
def ring(cells):
    n = 2*cells
    h = np.diag(delta*(-1.0)**np.arange(n))
    for i in range(n):
        h[i, (i+1) % n] = h[(i+1) % n, i] = -t
    return np.linalg.eigvalsh(h)
cells = 400
eps = ring(cells)
band = np.sqrt(delta**2 + 4*t**2*np.cos(np.pi*np.arange(cells)/cells)**2)
assert np.abs(eps - np.sort(np.r_[-band, band])).max() < 1e-12
dos = lambda e, s=sigma, k=kernel: k((eps - e)/s).sum()/(cells*s)
count = lambda m, s=sigma: occ((eps - m)/s).sum()/cells
energy = lambda m: (eps*occ((eps - m)/sigma)).sum()/cells
entropy = lambda m: ent((eps - m)/sigma).sum()/cells
omega = lambda m: energy(m) - sigma*entropy(m) - m*count(m)
def upper_band_integral(fun):   # analytic DOS, edge singularities in the weight
    reg = lambda u: 2/np.pi*u/np.sqrt((u + delta)*(emax + u))*fun(u)
    return quad(reg, delta, emax, weight='alg', wvar=(-0.5, -0.5),
                epsabs=1e-11, epsrel=1e-11, limit=400)[0]
dos_quad = lambda e: upper_band_integral(
    lambda u: (kernel((u - e)/sigma) + kernel((-u - e)/sigma))/sigma)
assert abs(upper_band_integral(lambda u: 1.0) - 1) < 1e-9
h = 2e-5   # central differences, error of order (h/sigma)^2
for e in (0.0, 0.005, 0.012, 0.02, 0.1, 0.2, 0.22):
    assert abs(dos(e) - dos_quad(e)) < 1e-7
    assert abs((count(e+h) - count(e-h))/(2*h) - dos(e)) < 2e-4
    assert abs((omega(e+h) - omega(e-h))/(2*h) + count(e)) < 1e-6
    assert abs((omega(e+h) - 2*omega(e) + omega(e-h))/h**2 + dos(e)) < 2e-4
    curv = (dos(e+h, k=gauss) - 2*dos(e, k=gauss) + dos(e-h, k=gauss))/h**2
    assert abs(dos(e, k=gauss) - sigma**2/4*curv - dos(e)) < 2e-4
window = delta - x0*sigma
for e in np.r_[np.linspace(-window, window, 21), emax + sigma*np.linspace(x0, 4, 21)]:
    assert dos_quad(e) < 0 < dos(e, k=gauss)
print(f't = {t} Ha, delta = {delta} Ha, sigma = {sigma} Ha = {sigma*EV:.4f} eV')
print(f'gap = {2*delta:.4f} Ha = {2*delta*EV:.4f} eV'); show('E_max', emax, 'Ha')
for c in (10, 20, 40, 400):
    val = kernel(ring(c)/sigma).sum()/(c*sigma)
    assert val < 0
    show(f'g_sigma(0), ring of {c} cells', val, '1/Ha')
g_mid = dos_quad(0.0)
show('g_sigma(0), analytic DOS', g_mid, '1/Ha'); show('g_sigma(0)', g_mid/EV, '1/eV')
curv0 = (2*dos(h, k=gauss) - 2*dos(0.0, k=gauss))/h**2
show('Gaussian G(0)', dos(0.0, k=gauss), '1/Ha', 4)
show("sigma^2 G''(0)/4", sigma**2/4*curv0, '1/Ha', 4)
e_cross = brentq(dos, window, delta)
assert window < e_cross < delta and dos(0.5*(window + e_cross)) < 0
show('guaranteed half-window', window, 'Ha'); show('actual zero of g_sigma', e_cross, 'Ha')
eg = np.linspace(0, delta, 2001)
gg = np.array([dos(e) for e in eg])
print(f'gap minimum of g_sigma = {gg.min():.4f} 1/Ha at |E| = {eg[gg.argmin()]:.5f} Ha')
show('g_sigma(E_max + 1.5 sigma)', dos(emax + 1.5*sigma), '1/Ha', 4)
roots = crossings(lambda m: count(m) - 1, 0.3)
assert len(roots) == 3 and abs(roots[1]) < 1e-10 and abs(roots[0] + roots[2]) < 1e-10
mu_star = roots[2]
assert 0 < mu_star < delta
assert abs(upper_band_integral(
    lambda u: occ((u - mu_star)/sigma) + occ((-u - mu_star)/sigma)) - 1) < 1e-8
print(f'half filling: mu = 0 and +-{mu_star:.6f} Ha = +-{mu_star*EV:.4f} eV')
show('N - 1 at mu = zero of g_sigma', count(e_cross) - 1, 'per cell')
exact = -upper_band_integral(lambda u: u)
assert abs(exact - eps[:cells].sum()/cells) < 1e-9
show('unsmeared band energy', exact, 'Ha', 8)
for m in (0.0, mu_star):
    fo = occ((eps - m)/sigma)
    print(f'mu = {m:.6f} Ha: E = {energy(m):.8f} Ha, S = {entropy(m):.6f},'
          f' E - sigma S = {energy(m) - sigma*entropy(m):.8f} Ha')
    print(f'   occupations from {fo.min():.4f} to {fo.max():.4f}, g_sigma = {dos(m):.4f} 1/Ha')
# level spacing near 0.1 sigma limits how closely the mesh hits x0
assert 0 <= occ((eps - mu_star)/sigma).min() - f_min < 1e-3
wide = 0.03
n_wide = len(crossings(lambda m: count(m, wide) - 1, 0.4))
assert dos(0.0, wide) > 0 and n_wide == 1
s_crit = brentq(lambda s: dos(0.0, s), sigma, wide)
assert s_crit > delta/x0
show('delta/x0', delta/x0, 'Ha'); show('sigma where g_sigma(0) = 0', s_crit, 'Ha')
print(f'control sigma = {wide} Ha: g_sigma(0) = {dos(0.0, wide):.4f} 1/Ha, roots = {n_wide}')
print('all assertions hold')
```

Output:

```
moments M0, M2, M4 = [1, 0, -3/4]
x0 = sqrt(3/2) = 1.224745
erfc(x0)/2 = 0.041632
sqrt(3/8pi) exp(-3/2) = 0.077090
f_min = -0.035458
f_max = 1.035458
negative weight of d = -0.070916
zero of f, x_z = 0.841882
sqrt(5/2) = 1.581139
d_min = -0.046312
s(0) = 0.141047
s(x0) = -0.062944
zero of s = 0.707107
flat band W = 20 sigma: min g/g0 = -0.035458 at E/sigma = 1.2247
two levels a = 1.0: 2d(a) = 0.20755, roots = 1, largest m = 0.0000
two levels a = 1.2: 2d(a) = 0.01604, roots = 1, largest m = 0.0000
two levels a = 1.25: 2d(a) = -0.01478, roots = 3, largest m = 0.1922
two levels a = 2.0: 2d(a) = -0.05167, roots = 3, largest m = 1.1579
t = 0.1 Ha, delta = 0.02 Ha, sigma = 0.01 Ha = 0.2721 eV
gap = 0.0400 Ha = 1.0885 eV
E_max = 0.200998 Ha
g_sigma(0), ring of 10 cells = -0.516675 1/Ha
g_sigma(0), ring of 20 cells = -0.258480 1/Ha
g_sigma(0), ring of 40 cells = -0.172947 1/Ha
g_sigma(0), ring of 400 cells = -0.175048 1/Ha
g_sigma(0), analytic DOS = -0.175048 1/Ha
g_sigma(0) = -0.006433 1/eV
Gaussian G(0) = 0.0583 1/Ha
sigma^2 G''(0)/4 = 0.2334 1/Ha
guaranteed half-window = 0.007753 Ha
actual zero of g_sigma = 0.009851 Ha
gap minimum of g_sigma = -0.2584 1/Ha at |E| = 0.00592 Ha
g_sigma(E_max + 1.5 sigma) = -0.6953 1/Ha
half filling: mu = 0 and +-0.013832 Ha = +-0.3764 eV
N - 1 at mu = zero of g_sigma = -0.001979 per cell
unsmeared band energy = -0.12998835 Ha
mu = 0.000000 Ha: E = -0.12999881 Ha, S = -0.001167, E - sigma S = -0.12998714 Ha
   occupations from -0.0080 to 1.0080, g_sigma = -0.1750 1/Ha
mu = 0.013832 Ha: E = -0.12999842 Ha, S = -0.002693, E - sigma S = -0.12997150 Ha
   occupations from -0.0353 to 1.0000, g_sigma = 1.1806 1/Ha
delta/x0 = 0.016330 Ha
sigma where g_sigma(0) = 0 = 0.020026 Ha
control sigma = 0.03 Ha: g_sigma(0) = 1.1283 1/Ha, roots = 1
all assertions hold
```
